# Site coverage by discrete feeding in atomic layer deposition: verification in Python

```python
"""
Result under test: if each subpulse fills a share f of the unfilled sites and
each purge frees all blocked sites, coverage after n subpulses is 1-(1-f)^n;
f = 0.70 and n = 3 give 0.973.
Symbols: theta = filled share, free = reactive share, blocked = share covered by
byproduct, k = reaction rate per free site, beta = sites blocked per reaction,
d = byproduct desorption rate, loss = precursor desorption rate.
Rates are in 1/s, times in s, energies in eV.
"""
import math
import random
from fractions import Fraction
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq

# Inputs: rough typical process values and chosen model parameters
f = 0.70
beta = 1 / f - 1
n_sub = 3
temperature = 573.0
cool_temperature = 523.0
pressure_torr = 0.1
molar_mass = 178.49 + 4 * 35.45
sites_nm2 = 2.5
reaction_probability = 0.005
pulse, purge = 0.05, 5.0
barrier_byproduct, barrier_precursor = 1.45, 2.0
prefactor = 1e13


def impingement_flux(temp):
    """Molecules per nm^2 per second from kinetic gas theory."""
    mass = molar_mass * 1e-3 / const.N_A
    pascal = pressure_torr * const.torr
    return pascal / math.sqrt(2 * math.pi * mass * const.k * temp) * 1e-18


def reaction_rate(temp):
    return reaction_probability * impingement_flux(temp) / sites_nm2


def desorption_rate(barrier, temp):
    return prefactor * math.exp(-barrier * const.e / (const.k * temp))


k = reaction_rate(temperature)
d = desorption_rate(barrier_byproduct, temperature)
loss = desorption_rate(barrier_precursor, temperature)


def ideal_pulse(state, duration, block):
    """Integrate the rate equations without desorption."""
    def rhs(t, y):
        rate = k * y[1]
        return [rate, -(1 + block) * rate, block * rate]
    sol = solve_ivp(rhs, (0, duration), state, method="LSODA",
                    rtol=1e-10, atol=1e-13)
    return sol.y[:, -1]


def ideal_sequence(duration, block, purged=True):
    state = np.array([0.0, 1.0, 0.0])
    history = []
    for _ in range(n_sub):
        state = ideal_pulse(state, duration, block)
        history.append(state[0])
        if purged:
            state = np.array([state[0], state[1] + state[2], 0.0])
    return history


# Exact site bookkeeping against the closed formula
remaining, filled, gains = Fraction(1), Fraction(0), []
for _ in range(n_sub):
    gain = Fraction(7, 10) * remaining
    gains.append(gain)
    filled += gain
    remaining -= gain
target = 1 - (1 - f) ** n_sub
assert filled == Fraction(973, 1000)
assert abs(float(filled) - target) < 1e-12

# Share filled in one pulse: any duration, any starting number of free sites
for duration in (0.002, 0.006, pulse):
    formula = (1 - math.exp(-(1 + beta) * k * duration)) / (1 + beta)
    for start in (1.0, 0.3, 0.09):
        end = ideal_pulse([1 - start, start, 0.0], duration, beta)
        assert abs((end[0] - (1 - start)) / start - formula) < 1e-6
f_pulse = formula

# Purging is what lifts the coverage beyond the first plateau
with_purge = ideal_sequence(pulse, beta)
without_purge = ideal_sequence(pulse, beta, purged=False)
assert abs(with_purge[-1] - target) < 5e-5
assert abs(without_purge[-1] - f) < 5e-5

# Langmuir control: no blocking or desorption, so splitting has no effect
t_langmuir = -math.log(1 - f) / k
langmuir_split = ideal_sequence(t_langmuir, 0.0)[-1]
langmuir_single = ideal_pulse([0.0, 1.0, 0.0], n_sub * t_langmuir, 0.0)[0]
assert abs(langmuir_split - langmuir_single) < 1e-7
assert abs(langmuir_single - target) < 1e-7


def simulate_sites(count, seed):
    """Random landings on single sites; a byproduct may block a free site."""
    rng = random.Random(seed)
    is_filled = [False] * count
    history = []
    for _ in range(n_sub):
        free = [i for i in range(count) if not is_filled[i]]
        place = [-1] * count
        for position, site in enumerate(free):
            place[site] = position

        def take(site):
            position, last = place[site], free[-1]
            free[position] = last
            place[last] = position
            free.pop()
            place[site] = -1

        for _ in range(int(k * pulse * count)):
            site = int(rng.random() * count)
            if place[site] >= 0:
                take(site)
                is_filled[site] = True
                if free and rng.random() < beta:
                    take(free[int(rng.random() * len(free))])
        history.append(sum(is_filled) / count)
    return history


site_count = 40000
simulated = simulate_sites(site_count, 11)
# Sampling scatter of the final coverage is about 0.0005 for this site count
assert abs(simulated[-1] - target) < 0.003


def propagate(state, duration, rate, des, lost):
    """Exact linear evolution of (theta, free, blocked) with desorption."""
    matrix = np.array([[-lost, rate, 0.0],
                       [lost, -(1 + beta) * rate, des],
                       [0.0, beta * rate, -des]])
    return expm(matrix * duration) @ state


def full_sequence(rate, des, lost):
    state = np.array([0.0, 1.0, 0.0])
    for _ in range(n_sub):
        state = propagate(state, pulse, rate, des, lost)
        state = propagate(state, purge, 0.0, des, lost)
    return state[0]


# Desorption during pulses; the formula ignores the short initial filling time
real_purge = full_sequence(k, d, 0.0)
desorb_formula = 1 - ((1 - f) * math.exp(-f * d * pulse)) ** n_sub
assert abs(real_purge - desorb_formula) < 1e-3
assert real_purge - target > 2e-3
with_loss = full_sequence(k, d, loss)
assert 0 < real_purge - with_loss < loss * n_sub * (pulse + purge)

# Cooler operation: the purge is incomplete
d_cool = desorption_rate(barrier_byproduct, cool_temperature)
left_hot, left_cool = math.exp(-d * purge), math.exp(-d_cool * purge)
cool = full_sequence(reaction_rate(cool_temperature), d_cool, 0.0)
cool_formula = 1 - (1 - f) * (1 - f * (1 - left_cool)) ** 2
# The formula omits desorption within pulses, worth about 0.002 here
assert abs(cool - cool_formula) < 3e-3

# One unbroken pulse: same exposure, then long enough for the ideal coverage
# (the split sequence with desorption ends slightly above that value)
clean = np.array([0.0, 1.0, 0.0])
single_same = propagate(clean, n_sub * pulse, k, d, 0.0)[0]
t_single = math.log((1 - f) / (1 - target)) / (f * d)
single_long = propagate(clean, t_single, k, d, 0.0)[0]
assert abs(single_long - target) < 1e-3
assert single_same < target - 0.1

# Blocking that needs a free landing site: the share is no longer constant
gamma = brentq(lambda g: math.log1p(g) / g - f, 0.1, 5.0)
assert gamma < 1
unfilled, shares = 1.0, []
for _ in range(n_sub):
    sol = solve_ivp(lambda t, y: [y[1], -y[1] * (1 + gamma * y[1])],
                    (0, 40), [0.0, unfilled], method="LSODA",
                    rtol=1e-10, atol=1e-13)
    gained = sol.y[0, -1]
    assert abs(gained - math.log1p(gamma * unfilled) / gamma) < 1e-7
    shares.append(gained / unfilled)
    unfilled -= gained
variable_total = 1 - unfilled
assert shares[0] < shares[1] < shares[2] and variable_total > target

# Subpulses needed for 99 percent, by counting and by the logarithm
goal = 0.99
needed, left = 0, 1.0
while 1 - left < goal:
    left *= 1 - f
    needed += 1
assert needed == math.ceil(math.log(1 - goal) / math.log(1 - f))

print("IDEAL DISCRETE FEEDING")
print(f"share filled per subpulse: {f:.2f}")
for i, gain in enumerate(gains, 1):
    print(f"subpulse {i}: gain {float(gain):.3f}, "
          f"coverage {float(sum(gains[:i])):.3f}")
print(f"coverage after three: {100 * target:.1f} percent")
print(f"subpulses for {100 * goal:.0f} percent: {needed}, "
      f"reaching {1 - left:.4f}")
print("PROCESS INPUTS (rough or chosen)")
print(f"temperature: {temperature:.0f} K; pressure: {pressure_torr} Torr")
print(f"molar mass HfCl4: {molar_mass:.2f} g/mol")
print(f"site density: {sites_nm2} per nm^2")
print(f"reaction probability on free site: {reaction_probability}")
print(f"subpulse: {pulse} s; purge: {purge} s")
print(f"byproduct barrier: {barrier_byproduct} eV")
print(f"precursor barrier: {barrier_precursor} eV")
print(f"desorption prefactor: {prefactor:.0e} 1/s")
print("RATES AND IDEAL MODEL")
print(f"impingement flux: {impingement_flux(temperature):.3e} per nm^2 per s")
print(f"reaction rate k: {k:.1f} 1/s")
print(f"blocked sites per reaction beta: {beta:.4f}")
print(f"exponent (1+beta)*k*t: {(1 + beta) * k * pulse:.2f}")
print(f"share filled in finite pulse: {f_pulse:.6f}")
print("rate-equation coverages:", ", ".join(f"{x:.4f}" for x in with_purge))
print(f"three subpulses without purge: {without_purge[-1]:.4f}")
print(f"random simulation, {site_count} sites:",
      ", ".join(f"{x:.4f}" for x in simulated))
print(f"Langmuir split / single: {langmuir_split:.4f} / {langmuir_single:.4f}")
print("NEGLECTED EFFECTS")
print(f"byproduct desorption rate: {d:.3f} 1/s")
print(f"still blocked after purge, share: {left_hot:.2e}")
print(f"coverage with byproduct desorption: {real_purge:.4f}")
print(f"same, estimate formula: {desorb_formula:.4f}")
print(f"precursor desorption rate: {loss:.2e} 1/s")
print(f"coverage change from precursor loss: {with_loss - real_purge:.2e}")
print(f"byproduct desorption at {cool_temperature:.0f} K: {d_cool:.3f} 1/s")
print(f"still blocked after purge at {cool_temperature:.0f} K: {left_cool:.3f}")
print(f"coverage at {cool_temperature:.0f} K: {cool:.4f}")
print(f"same, incomplete-purge formula: {cool_formula:.4f}")
print(f"one pulse of {n_sub * pulse:.2f} s: coverage {single_same:.4f}")
print(f"one pulse reaching {target:.3f}: {t_single:.2f} s")
print(f"its exposure / split exposure: {t_single / (n_sub * pulse):.1f}")
print(f"split sequence total time: {n_sub * (pulse + purge):.2f} s")
print(f"one-landing blocking gamma: {gamma:.4f}")
print("its shares per subpulse:", ", ".join(f"{x:.4f}" for x in shares))
print(f"its final coverage: {variable_total:.5f}")
print("every check passed")
```

Running it gives:

```
IDEAL DISCRETE FEEDING
share filled per subpulse: 0.70
subpulse 1: gain 0.700, coverage 0.700
subpulse 2: gain 0.210, coverage 0.910
subpulse 3: gain 0.063, coverage 0.973
coverage after three: 97.3 percent
subpulses for 99 percent: 4, reaching 0.9919
PROCESS INPUTS (rough or chosen)
temperature: 573 K; pressure: 0.1 Torr
molar mass HfCl4: 320.29 g/mol
site density: 2.5 per nm^2
reaction probability on free site: 0.005
subpulse: 0.05 s; purge: 5.0 s
byproduct barrier: 1.45 eV
precursor barrier: 2.0 eV
desorption prefactor: 1e+13 1/s
RATES AND IDEAL MODEL
impingement flux: 8.200e+04 per nm^2 per s
reaction rate k: 164.0 1/s
blocked sites per reaction beta: 0.4286
exponent (1+beta)*k*t: 11.71
share filled in finite pulse: 0.699994
rate-equation coverages: 0.7000, 0.9100, 0.9730
three subpulses without purge: 0.7000
random simulation, 40000 sites: 0.6996, 0.9099, 0.9732
Langmuir split / single: 0.9730 / 0.9730
NEGLECTED EFFECTS
byproduct desorption rate: 1.765 1/s
still blocked after purge, share: 1.47e-04
coverage with byproduct desorption: 0.9768
same, estimate formula: 0.9776
precursor desorption rate: 2.57e-05 1/s
coverage change from precursor loss: -1.67e-04
byproduct desorption at 523 K: 0.107 1/s
still blocked after purge at 523 K: 0.587
coverage at 523 K: 0.8499
same, incomplete-purge formula: 0.8484
one pulse of 0.15 s: coverage 0.7480
one pulse reaching 0.973: 1.95 s
its exposure / split exposure: 13.0
split sequence total time: 15.15 s
one-landing blocking gamma: 0.9650
its shares per subpulse: 0.7000, 0.8783, 0.9828
its final coverage: 0.99937
every check passed
```
